# Comment on a zero-point explanation of the deuterium lifetime gain

## The argument under review

The argument concerns hydrogen-passivated silicon bonds at a Si/SiO₂ interface under hot-carrier stress. It runs as follows. Replacing H by D leaves the electronic potential unchanged. The heavier atom has the smaller zero-point energy, so it sits deeper in the well and faces a higher barrier. Bond breaking is exponentially sensitive to the barrier. Therefore the zero-point difference explains a large gain in lifetime.

The first two statements are sound for a single bond coordinate within the Born–Oppenheimer approximation. The third holds as long as the vibration is only weakly excited; the strong-drive limit below shows where it fails. The conclusion needs a number, and it needs a temperature to go with the barrier. I ask how large the zero-point factor can be when carriers drive the bond vibration, and what else changes with the mass.

## A model in which the claim can be judged

Consider one bond-bending coordinate $x$ with force constant $k$, the same for both isotopes, and frequency $\omega=\sqrt{k/m}$. The potential is harmonic up to a height $V$ above its minimum, where the bond breaks. Formulas use $\hbar=1$; energies are quoted in meV and rates in s⁻¹, so an energy width is divided by $\hbar$ to give a rate.

The parameters are round model values: $\omega_H=80$ meV and $V=14.5\,\omega_H=1160$ meV (0.0426 hartree), with the lattice at 300 K, where $kT=25.85$ meV. (In the product $kT$, $k$ is Boltzmann's constant.) The mass ratio gives $\omega_D=56.59$ meV. Level $n$ has energy $(n+\tfrac12)\omega$, so the breaking level $N$ satisfies

$$N\omega=V-\tfrac12\omega .$$

This gives $N_H=14$ and $N_D=19.998$, taken as 20. The barrier was chosen for this near-coincidence. With an arbitrary $V$, rounding to a whole level could shift the D barrier by an amount larger than the zero-point effect under study.

Measured from the ground level, the barriers differ by

$$\Delta E=(V-\tfrac12\omega_D)-(V-\tfrac12\omega_H)=\tfrac12(\omega_H-\omega_D)=11.7\ \text{meV}.$$

If both modes had the same temperature $T_v$, this would multiply the D lifetime by $\exp(\Delta E/kT_v)$. At the lattice temperature the factor is $\exp(11.705/25.852)=1.57$. Carriers can only heat the mode in the model below, which lowers the factor further. For this mode on a 300 K lattice, 1.57 is therefore an upper bound on the zero-point factor. A large gain must come from elsewhere.

## Excitation depends on the mass

Let the carriers exert a fluctuating force $F(t)$, with coupling $-xF$ and $\langle F(t)F(t')\rangle=S\,\delta(t-t')$. This white noise represents carriers whose force fluctuates fast compared with the vibration and which excite and de-excite equally well. The second condition needs carriers with a thermal energy well above $\omega$. Cooler carriers also damp the mode, and at the drive chosen below this would lower the gain. To first order, the amplitude for $n\to n+1$ after time $t$ is

$$c=i\,x_{n+1,n}\int_0^t F(t')\,e^{i\omega t'}dt' .$$

In the average of $|c|^2$ the delta function removes one time integral and the phases cancel, leaving $\langle|c|^2\rangle=|x_{n+1,n}|^2\,S\,t$. With the oscillator element $|x_{n+1,n}|^2=(n+1)/(2m\omega)$, the upward rate is

$$(n+1)\Gamma,\qquad \Gamma=\frac{S}{2m\omega}.$$

The downward rate $n\to n-1$ is $n\Gamma$ by the same steps. Since $m\omega=\sqrt{km}$, equal noise gives $\Gamma_D/\Gamma_H=\sqrt{m_H/m_D}$. Random momentum kicks applied to numerically computed oscillator states confirm the level dependence and the mass ratio. I take $\Gamma_H=2.0\times10^9$ s⁻¹, hence $\Gamma_D=1.415\times10^9$ s⁻¹.

Using rates between levels, without coherences, is justified when the total rate out of each level involved is small compared with $\omega$.

## Relaxation can depend on the mass even more

A vibration can give its energy to a single phonon only if the phonon band contains its frequency. To see the consequence, attach the mode to the end atom, displacement $y_1$, of a semi-infinite chain with atom mass $M$ and spring $K$. The coupling energy is $\tfrac12k(x-\eta y_1)^2$, with $\eta$ small. The mode then pushes the end atom with force $\eta kx$. The term $\tfrac12\eta^2ky_1^2$ corrects the decay rate only at order $\eta^4$ and is dropped here.

For a force $f e^{-i\omega t}$ on the end atom, the outgoing wave is $y_j=A\,e^{i(j-1)\theta-i\omega t}$. The equation of an interior atom gives

$$M\omega^2=2K(1-\cos\theta)=4K\sin^2(\theta/2),$$

so the band top is $\omega_c=\sqrt{4K/M}$ and $\omega=\omega_c\sin(\theta/2)$. The end atom has one neighbour, and its equation is $-M\omega^2A=K(e^{i\theta}-1)A+f$. Inserting $M\omega^2$ and using $2\cos\theta=e^{i\theta}+e^{-i\theta}$,

$$\frac fA=K(1-e^{i\theta})-2K(1-\cos\theta)=K(e^{-i\theta}-1).$$

The response $\chi=A/f$ therefore has the imaginary part

$$\operatorname{Im}\chi=\frac{\sin\theta}{4K\sin^2(\theta/2)}=\frac{\cot(\theta/2)}{2K}=\frac{\sqrt{\omega_c^2-\omega^2}}{2K\omega}.$$

A mode of amplitude $x_0$ loses the mean power $\tfrac12(\eta kx_0)^2\omega\operatorname{Im}\chi$ and holds the energy $\tfrac12kx_0^2$. Their ratio is the energy decay rate $\gamma_1=\eta^2k\omega\operatorname{Im}\chi$. With $k=m\omega^2$ and $K=M\omega_c^2/4$,

$$\gamma_1=2\eta^2\,\frac mM\,\frac{\omega^2}{\omega_c^2}\sqrt{\omega_c^2-\omega^2}\qquad(\omega<\omega_c).$$

Above the band the response is real, and $\gamma_1=0$ at this order.

With $\omega_c=64$ meV, $M=28$ u and $\eta=0.2$, the D mode lies inside the band and the H mode above it. The formula gives $\gamma_1=2.04\times10^{11}$ s⁻¹ for D. A fit to the exact motion of a long finite chain gives the same value to better than one percent. Averaged over the last quarter of that 11.85 ps run, the H mode still holds 99.6% of its energy, the D mode about 12%.

The H mode of a real bond does relax, through processes with several phonons. I represent these by a residual rate $\gamma_r=5\times10^{10}$ s⁻¹, an input given equally to both isotopes. Then $\gamma_H=\gamma_r$ and $\gamma_D=\gamma_r+\gamma_1=2.54\times10^{11}$ s⁻¹.

## From rates to a vibrational temperature

For a bath coupled linearly to $x$, the matrix elements give lattice-induced rates $(n+1)a_\uparrow$ upward and $na_\downarrow$ downward. The mean quantum number obeys $d\langle n\rangle/dt=a_\uparrow-(a_\downarrow-a_\uparrow)\langle n\rangle$, so $a_\downarrow-a_\uparrow=\gamma$. Detailed balance requires $a_\uparrow/a_\downarrow=e^{-\omega/kT}$. Together these give $a_\uparrow=\gamma n_B$ and $a_\downarrow=\gamma(n_B+1)$, with $n_B=1/(e^{\omega/kT}-1)$. Adding the carriers,

$$u=\Gamma+\gamma n_B,\qquad d=\Gamma+\gamma(n_B+1),\qquad d-u=\gamma .$$

Level $n$ moves up at $(n+1)u$ and down at $nd$. Without bond breaking, balance between neighbours reads $(n+1)uP_n=(n+1)dP_{n+1}$. The populations are thus a Boltzmann distribution with

$$kT_v=\frac{\omega}{\ln(d/u)},\qquad \langle n\rangle=\frac{u}{d-u}=n_B+\frac\Gamma\gamma .$$

Adding the same $\Gamma$ to $u$ and to the larger $d$ brings their ratio closer to one. Hence $T_v\ge T$, which was used for the bound above.

For the example, $kT_v$ is 31.74 meV (368 K) for H and 26.31 meV (305 K) for D. The D mode has the larger mean quantum number, 0.132 against 0.087, yet it is colder, because its quanta are smaller. The number of quanta alone does not tell which bond is closer to breaking.

## The mean lifetime

Let $t_n$ be the mean time to pass from level $n$ to $n+1$ for the first time. The first jump takes the mean time $1/[(n+1)u+nd]$. With probability $nd/[(n+1)u+nd]$ it goes down, and the bond must then spend a further $t_{n-1}+t_n$. So

$$t_n=\frac{1+nd\,(t_{n-1}+t_n)}{(n+1)u+nd}\quad\Longrightarrow\quad (n+1)u\,t_n=1+nd\,t_{n-1}.$$

Set $s_n=(n+1)t_n$ and $q=d/u$. Because $nt_{n-1}=s_{n-1}$, the recursion becomes $us_n=1+ds_{n-1}$, with $us_0=1$. Its solution is a geometric sum:

$$s_n=\frac1u\sum_{j=0}^{n}q^j=\frac{q^{n+1}-1}{u(q-1)}=\frac{q^{n+1}-1}{\gamma},$$

since $u(q-1)=d-u=\gamma$. Summing $t_n=s_n/(n+1)$ from the ground level to $N-1$, with $m=n+1$,

$$\tau=\frac1\gamma\sum_{m=1}^{N}\frac{q^m-1}{m}.$$

A high-precision solution of the master equation reproduces this result, and, when breaking is a rare event as in the three cases treated next, the second moment of the breaking time is that of an exponential distribution. Under strong drive the distribution is no longer exponential.

When $N(q-1)\gg1$, the last terms dominate. Replacing their slowly varying denominators by $N$ gives $q^N/[N(1-1/q)]$, and $1-1/q=\gamma/d$. Therefore

$$\tau\simeq A\,\exp\!\left(\frac{V-\omega/2}{kT_v}\right),\qquad A=\frac{d}{N\gamma^2}.$$

In the three cases treated next, this form agrees with the full result within the tested 3%.

## Where the gain comes from

Write $E=V-\omega/2$. Adding and subtracting $E_D/kT_H$, where $T_H$ and $T_D$ are the vibrational temperatures, gives

$$\ln\frac{\tau_D}{\tau_H}\simeq\frac{\Delta E}{kT_H}+E_D\left(\frac1{kT_D}-\frac1{kT_H}\right)+\ln\frac{A_D}{A_H}.$$

The first term is the argument under review. The second is absent only if both modes are equally hot. The division depends on the reference: with $T_D$ in the first term, the zero-point factor would be 1.52 for equal relaxation and 1.56 for the actual D relaxation, instead of 1.45. All these values are small.

First give D the same relaxation rate as H. The three terms are

$$0.369+4.569-0.297=4.641,$$

and the full formula gives a gain of 104. With the actual D relaxation they are

$$0.369+7.355-1.943=5.781,$$

and the gain is 325: the mean lifetime rises from $3.3\times10^3$ s to $1.08\times10^6$ s. The zero-point factor is 1.45 in both comparisons.

Why is D colder even at equal relaxation? Let $a=\Gamma/\gamma$. Carriers lower the exponent $N\ln(d/u)$ from its thermal value $N\omega/kT$. Since $e^{\omega/kT}=(n_B+1)/n_B$, the reduction is

$$R=N\ln\frac{1+a/n_B}{1+a/(n_B+1)} .$$

What counts is thus mainly the carrier contribution $a$ relative to the thermal occupation $n_B$. For H, $a=0.040$ and $n_B=0.047$, so carriers nearly double the upward rate and $R=8.0$. For D, $a=0.028$ and $n_B=0.126$; despite the larger number of steps, $R=3.6$. Had D kept the H excitation rate, $R$ would have been 4.8. Both the smaller level spacing and the weaker excitation therefore protect D. Its actual relaxation rate reduces $a$ further, and $R$ falls to 0.8.

## Faster relaxation is not always protective

It would be a second error to replace "zero-point energy" by "faster relaxation" as a complete explanation. A lattice that removes quanta faster also supplies thermal quanta faster. Differentiate the logarithm of the weak-drive form at fixed $\Gamma$, using $\gamma\,\partial d/\partial\gamma=d-\Gamma$ and $\gamma\,\partial u/\partial\gamma=u-\Gamma$:

$$\frac{\partial\ln\tau}{\partial\ln\gamma}=\Big(1-\frac\Gamma d\Big)-2+N\Big(\frac\Gamma u-\frac\Gamma d\Big)=-1-\frac\Gamma d+\frac{N\Gamma\gamma}{ud}.$$

The last term is the cooling of the driven mode. The negative terms come from the prefactor. Without carriers the derivative is $-1$, and relaxation shortens the life.

For D at the chosen drive, the derivative is positive at $\gamma_r$ and slightly negative at the final $\gamma_D$. The lifetime has passed a maximum in between. The net effect of the fivefold faster relaxation is still a longer life, by a factor $325/104\approx3$.

At weaker drive the sign is reversed. At $\Gamma_H=5\times10^8$ s⁻¹ the gain is 5.8 with equal relaxation and 2.4 with the actual one. At $10^9$ s⁻¹ the two values, 19 and 17, are too close for their order to be significant in this model.

## Two limits

Without carriers, both modes have the lattice temperature. The zero-point difference is then the whole isotope effect in the exponent, with its factor 1.57. The prefactor becomes $A=(n_B+1)/(N\gamma)$ and still depends on relaxation. The ratio $\tau_D/\tau_H$ is 1.19 for equal relaxation but 0.23 with the actual rates. In this weakly damped ladder, D breaks sooner than H when there is no stress, although its barrier is higher. The lifetimes themselves are only about 114 days for H and 27 days for D, far too short for a real unstressed interface at 300 K. The parameters serve to compare mechanisms, not to describe an actual device bond.

For very strong drive, $N(q-1)\ll1$, so $q^m-1\simeq m(q-1)$. Each term of the sum then equals $q-1$, and

$$\tau\to\frac{N(q-1)}{\gamma}=\frac Nu\to\frac N\Gamma .$$

The gain tends to $N_D\Gamma_H/(N_H\Gamma_D)=(20/14)\times1.414=2.02$. One factor near $\sqrt2$ comes from the number of levels, the other from the excitation rate. This is a limit of the rate equations only: at $\Gamma_H=10^{14}$ s⁻¹ the gain is still 2.05, and there $\Gamma\ll\omega$ is already violated.

Between these limits the gain is not monotonic. In the drive scan it is $5.7\times10^6$ at $\Gamma_H=10^{10}$ s⁻¹, $1.3\times10^7$ at $10^{11}$ s⁻¹ and 21 at $10^{12}$ s⁻¹. At the last point the rate out of the top levels is already 0.2 to 0.4 of $\omega$, so the rate equations are marginal there. These points are too widely spaced to show the maximum: at $3\times10^{10}$ s⁻¹ the lifetime formula gives more than $10^8$. There H is strongly heated while D is still held much colder.

## What the corrected claim does and does not support

The value 325 is not a prediction for a transistor. At the chosen drive, lowering $\gamma_r$ to $3\times10^{10}$ s⁻¹ raises the gain to about 5700, and raising it to $10^{11}$ s⁻¹ reduces it to 21. Across these changes the zero-point factor varies only from about 1.40 to 1.50. A measured gain therefore cannot be assigned to one cause without independent knowledge of excitation and relaxation.

The model also omits effects that could alter the balance. Anharmonicity lowers the spacing of high levels; if the H spacing falls below 64 meV, one-phonon decay opens for H too. In a Morse potential of depth $V$ with the same $\omega_H$, this happens from the step $5\to6$ onward, and the gain at the chosen drive would be smaller than 325, by an amount that depends on how the anharmonic bond couples to the lattice. The ladder also lets the bond break the instant level $N$ is reached, which needs the downward rate $Nd$ to be small compared with $\omega/2\pi$. That ratio is 0.04 for H but 0.4 for D with its actual relaxation, so the D lifetime is underestimated by some tens of percent. Tunnelling through the barrier is left out. Carriers may transfer several quanta at once or excite the bond electronically, and the stretch mode may take part. A device contains many bonds with different barriers, so its lifetime is not the single-bond $\tau$. If the D frequency also lay outside the phonon band, the relaxation contrast found here would be absent.

The manuscript should therefore keep the zero-point shift as a small, calculable part of the isotope effect and withdraw the claim that it explains a large gain. The claim that can be defended is conditional: when carriers heat the H mode well above the D mode, the temperature difference, multiplied by a barrier of many quanta, can outweigh the zero-point term by far. The numerical output gives the rates and scans on which this assessment rests.

## Values computed for the example and the checks

```
masses H, D, chain atom: 1.0078, 2.0141, 28 u
mode energies H, D: 80.00, 56.59 meV; band top 64.0 meV
barrier from minimum: 1160.0 meV = 0.04263 hartree
breaking level N: H 14, D 20; D before rounding 19.9982
lattice: 300 K, kT = 25.852 meV; coupling eta = 0.2
zero-point difference: 11.705 meV
excitation rate Gamma: H 2.000e+09, D 1.415e+09 1/s
residual relaxation, both isotopes: 5.000e+10 1/s
one-phonon decay of D, formula: 2.043e+11 1/s
one-phonon decay of D, exact chain: 2.036e+11 1/s
total relaxation of D: 2.543e+11 1/s
chain run, final time: 11.85 ps
mode energy kept late in run: H 0.9961, D 0.1188
[H] u = 4.372e+09, d = 5.437e+10 1/s, d/u = 12.436
  mean quanta 0.0874; kT_v 31.739 meV = 368.3 K
  prefactor 1.553e-12 s; mean lifetime 3.309e+03 s
[D, H-like relaxation] u = 7.723e+09, d = 5.772e+10 1/s, d/u = 7.474
  mean quanta 0.1545; kT_v 28.134 meV = 326.5 K
  prefactor 1.154e-12 s; mean lifetime 3.447e+05 s
[D, full] u = 3.350e+10, d = 2.878e+11 1/s, d/u = 8.592
  mean quanta 0.1317; kT_v 26.311 meV = 305.3 K
  prefactor 2.225e-13 s; mean lifetime 1.076e+06 s
zero-point factor alone: 1.446
lifetime gain, equal relaxation: 104.2
lifetime gain, full: 325.2
log of gain, zero-point term: 0.369
[D, H-like relaxation] log terms: temperature 4.569, prefactor -0.297
[D, full] log terms: temperature 7.355, prefactor -1.943
drive scan: Gamma_H (1/s) | zero-point | equal relaxation | full gain
  0.0e+00 | 1.573 | 1.192 | 0.2343
  5.0e+08 | 1.531 | 5.758 | 2.435
  1.0e+09 | 1.498 | 19.14 | 16.51
  2.0e+09 | 1.446 | 104.2 | 325.2
  5.0e+09 | 1.350 | 1158 | 7.422e+04
  1.0e+10 | 1.267 | 3336 | 5.744e+06
  1.0e+11 | 1.060 | 44.83 | 1.338e+07
  1.0e+12 | 1.007 | 2.455 | 20.74
  1.0e+14 | 1.000 | 2.023 | 2.05
residual-rate scan at the chosen drive: rate (1/s) | same columns
  3.0e+10 | 1.396 | 421.4 | 5729
  1.0e+11 | 1.498 | 19.14 | 21.43
strong-drive gain at 1e+16 1/s: 2.0198; limit 2.0195
```
